# The addition theorem for sn: notes in the margin

**Statement.** For real $u,v$ and modulus $0<k\le 1$,

$$\operatorname{sn}(u+v)=\frac{\operatorname{sn}u\,\operatorname{cn}v\,\operatorname{dn}v+\operatorname{sn}v\,\operatorname{cn}u\,\operatorname{dn}u}{1-k^2\operatorname{sn}^2u\,\operatorname{sn}^2v}.\tag{1}$$

Notes 1 to 6 take $0<k<1$; note 7 treats $k=1$. The complementary modulus is $k'=\sqrt{1-k^2}$.

**1. On "let sn, cn, dn be the Jacobi functions".** The premise is the initial value problem

$$s'=cd,\qquad c'=-sd,\qquad d'=-k^2sc,\qquad s(0)=0,\; c(0)=d(0)=1,\tag{2}$$

with $s=\operatorname{sn}$, $c=\operatorname{cn}$, $d=\operatorname{dn}$. Its right-hand sides are polynomials, so a unique local solution exists. Along it

$$(s^2+c^2)'=2scd-2csd=0,\qquad (d^2+k^2s^2)'=-2k^2scd+2k^2scd=0,$$

hence $s^2+c^2=1$ and $d^2+k^2s^2=1$. The solution is therefore bounded and continues to all real $u$. Since $d^2\ge 1-k^2>0$ and $d(0)=1$, continuity gives $d\ge k'>0$.

The triple $(-s(-u),\,c(-u),\,d(-u))$ also solves (2). By uniqueness sn is odd, and cn and dn are even.

**2. On "K is the quarter period".** Put $\varphi(u)=\int_0^u \operatorname{dn}t\,dt$. The pair $(\sin\varphi,\cos\varphi)$ satisfies $s'=cd$, $c'=-sd$ with the same initial values, and for given $d$ this linear system has one solution. So $\operatorname{sn}u=\sin\varphi$ and $\operatorname{cn}u=\cos\varphi$. Because $\varphi'=\operatorname{dn}u\ge k'$, $\varphi$ increases without bound and reaches $\pi/2$ at one point $u=K$. From $\varphi'=\sqrt{1-k^2\sin^2\varphi}$,

$$K=\int_0^{\pi/2}\frac{d\varphi}{\sqrt{1-k^2\sin^2\varphi}},\qquad \operatorname{sn}K=1,\quad \operatorname{cn}K=0,\quad \operatorname{dn}K=k'.\tag{3}$$

**3. On "the following expression is constant".** Fix $w=u+v$ and regard $s_1=\operatorname{sn}u$ and $s_2=\operatorname{sn}(w-u)$ as functions of $u$. Write $c_1,d_1$ and $c_2,d_2$ for the companions at $u$ and $w-u$. A prime means $d/du$ at fixed $w$, so

$$s_1'=c_1d_1,\qquad s_2'=-c_2d_2.$$

Squaring gives, for $i=1,2$,

$$s_i'^2=(1-s_i^2)(1-k^2s_i^2)=1-(1+k^2)s_i^2+k^2s_i^4.\tag{4}$$

The second derivative of sn follows from (2):

$$\operatorname{sn}''=-sd^2-k^2sc^2=-s(1-k^2s^2)-k^2s(1-s^2)=-(1+k^2)s+2k^2s^3.$$

Two differentiations of $\operatorname{sn}(w-u)$ produce two minus signs, so both functions obey

$$s_i''=-(1+k^2)s_i+2k^2s_i^3.\tag{5}$$

Define

$$W=s_1's_2-s_2's_1,\qquad P=s_1's_2+s_2's_1=(s_1s_2)',\qquad D=1-k^2s_1^2s_2^2.$$

In $W'$ the products $s_1's_2'$ cancel, and (5) gives

$$W'=s_1''s_2-s_2''s_1=2k^2s_1s_2(s_1^2-s_2^2).\tag{6}$$

In $WP$ the terms of (4) with $1+k^2$ cancel:

$$WP=s_1'^2s_2^2-s_2'^2s_1^2=s_2^2-s_1^2+k^2s_1^2s_2^2(s_1^2-s_2^2)=(s_2^2-s_1^2)D.\tag{7}$$

Finally $D'=-2k^2s_1s_2P$. Together,

$$W'D-WD'=2k^2s_1s_2\left[(s_1^2-s_2^2)D+WP\right]=0.\tag{8}$$

Since $s_1^2,s_2^2\le1$, we have $D\ge 1-k^2>0$. Division of (8) by $D^2$ is allowed and gives $(W/D)'=0$.

**4. On "integrate $W'/W=D'/D$".** That form requires $W\neq0$. Equation (8) requires no such condition, so the zeros of $W$ need no separate treatment.

The constant is read off at $u=0$, where $s_1=0$, $s_1'=1$, $s_2=\operatorname{sn}w$ and $D=1$. Thus $W/D=\operatorname{sn}w$. Inserting $s_1'=c_1d_1$ and $s_2'=-c_2d_2$ gives

$$\operatorname{sn}w=\frac{s_2c_1d_1+s_1c_2d_2}{1-k^2s_1^2s_2^2}.$$

With $w-u=v$ this is (1).

**5. On "this is Euler's algebraic integral".** Let $x=\operatorname{sn}u$, $y=\operatorname{sn}v$ with $|u|,|v|<K$. There cn is positive, so with positive roots

$$\operatorname{cn}u\,\operatorname{dn}u=\sqrt{X},\quad X=(1-x^2)(1-k^2x^2),\qquad \operatorname{cn}v\,\operatorname{dn}v=\sqrt{Y},\quad Y=(1-y^2)(1-k^2y^2).$$

Then $du=dx/\sqrt X$ and $dv=dy/\sqrt Y$. The equation $du+dv=0$ says that $u+v$ is constant, and (1) turns this into

$$\frac{dx}{\sqrt X}+\frac{dy}{\sqrt Y}=0\quad\Longrightarrow\quad \frac{x\sqrt Y+y\sqrt X}{1-k^2x^2y^2}=\text{constant}.$$

Where cn is negative, $\operatorname{cn}u\,\operatorname{dn}u=-\sqrt X$. Formula (1) contains the product itself and so carries this sign.

**6. On "in particular".** Put $v=K$ in (1) and use (3). The first term of the numerator vanishes, and

$$\operatorname{sn}(u+K)=\frac{\operatorname{cn}u\,\operatorname{dn}u}{1-k^2\operatorname{sn}^2u}=\frac{\operatorname{cn}u}{\operatorname{dn}u}=\operatorname{cd}u.\tag{9}$$

Now put $u=-K/2$. Since cn and dn are even, $\operatorname{sn}(K/2)=\operatorname{cn}(K/2)/\operatorname{dn}(K/2)$. With $z=\operatorname{sn}^2(K/2)$, squaring gives

$$z(1-k^2z)=1-z\quad\Longrightarrow\quad k^2z^2-2z+1=0\quad\Longrightarrow\quad z=\frac{1\pm k'}{k^2}=\frac{1}{1\mp k'},$$

where $k^2=(1-k')(1+k')$ was used. The value $1/(1-k')$ exceeds 1 and is excluded by $z\le1$. Therefore

$$\operatorname{sn}^2\tfrac K2=\frac1{1+k'},\qquad \operatorname{cn}^2\tfrac K2=\frac{k'}{1+k'},\qquad \operatorname{dn}^2\tfrac K2=1-\frac{k^2}{1+k'}=k'.\tag{10}$$

All three functions are positive at $K/2$, so positive roots apply.

**7. On "for $k=1$ this is the tanh rule".** At $k=1$ the solution of (2) is $s=\tanh u$, $c=d=1/\cosh u$, as substitution shows. Here $D>0$ follows from $|\tanh|<1$, and the algebra of note 3 is unchanged. With $a=\tanh u$ and $b=\tanh v$, (1) becomes

$$\tanh(u+v)=\frac{a(1-b^2)+b(1-a^2)}{1-a^2b^2}=\frac{(a+b)(1-ab)}{(1-ab)(1+ab)}=\frac{a+b}{1+ab}.$$

**8. On "the free top moves by sn, cn, dn".** Take a classical, rigid, planar model of H₂O. The right-handed body axes are $a$ in the plane and parallel to the H–H line, $b$ along the symmetry axis, and $c$ normal to the plane. Let $A,B,C$ be the principal moments about the centre of mass. Planarity gives $C=A+B$. Euler's torque-free equations,

$$A\dot\omega_a=(B-C)\omega_b\omega_c,\quad B\dot\omega_b=(C-A)\omega_c\omega_a,\quad C\dot\omega_c=(A-B)\omega_a\omega_b,$$

then reduce to

$$\dot\omega_a=-\omega_b\omega_c,\qquad \dot\omega_b=\omega_a\omega_c,\qquad \dot\omega_c=-\frac{B-A}{C}\,\omega_a\omega_b.\tag{11}$$

Start with $\omega_a=\alpha>0$, $\omega_b=0$, $\omega_c=\gamma>0$. By (2), the functions

$$\omega_a=\alpha\operatorname{cn}\gamma t,\quad \omega_b=\alpha\operatorname{sn}\gamma t,\quad \omega_c=\gamma\operatorname{dn}\gamma t,\qquad k^2=\frac{(B-A)\alpha^2}{C\gamma^2},\tag{12}$$

satisfy (11) and the initial values. The third equation fixes $k^2$. Uniqueness makes (12) the motion, under the premises $A<B$ and $k<1$.

**9. Numerical illustration.** The model has an assumed bond length $r=$ 100 pm, an assumed bond angle $2\theta=$ 105°, and masses $m_{\rm H}=$ 1.008 amu and $m_{\rm O}=$ 15.999 amu. The O atom and the midpoint of the H atoms are $r\cos\theta$ apart, and each H atom lies $r\sin\theta$ from the symmetry axis. Hence

$$A=\frac{2m_{\rm H}m_{\rm O}}{2m_{\rm H}+m_{\rm O}}\,r^2\cos^2\theta,\qquad B=2m_{\rm H}r^2\sin^2\theta,\qquad C=A+B.$$

These are $A=$ 0.664, $B=$ 1.27 and $C=$ 1.93 amu Å².

The assumed initial angular velocities are $\alpha=$ 30 ps⁻¹ and $\gamma=$ 20 ps⁻¹, with angles in radians. Then (12) gives $k^2=$ 0.705, so $k'=$ 0.543, and (3) gives $K=$ 2.08.

At $t_1=K/(2\gamma)=$ 52.1 fs the argument is $K/2$, and (10) supplies all three components:

| component | formula | value in ps⁻¹ |
|---|---|---|
| $\omega_a(t_1)$ | $\alpha\sqrt{k'/(1+k')}$ | 17.8 |
| $\omega_b(t_1)$ | $\alpha/\sqrt{1+k'}$ | 24.1 |
| $\omega_c(t_1)$ | $\gamma\sqrt{k'}$ | 14.7 |

The addition theorem with $u=v=\gamma t_1$ carries these values to twice the time:

$$\omega_b(2t_1)=\alpha\,\frac{2\operatorname{sn}\gamma t_1\,\operatorname{cn}\gamma t_1\,\operatorname{dn}\gamma t_1}{1-k^2\operatorname{sn}^4\gamma t_1}.$$

The result is 30 ps⁻¹ at $2t_1=$ 104 fs. It equals $\alpha$, as $\operatorname{sn}K=1$ requires.